## Appendix: Quasi-bound acceptor in a gapless semiconductor

### A.1 Premises and conventions

The model has the band structure of grey tin: a conduction band of mass $m_e$ and a valence band of mass $m_h$ touch at $\mathbf k=0$. Electron energies $E$ are counted upwards from this point, and $\mu=m_e/m_h\ll1$. The premises are:

1. The four band-edge states carry spin $J=3/2$, and the bands are isotropic. The valence states have $(\hat{\mathbf k}\cdot\mathbf J)^2=9/4$ and the conduction states $(\hat{\mathbf k}\cdot\mathbf J)^2=1/4$. With the projectors $P_h$ and $P_e$ on these states,
$$H=\frac{\hbar^2k^2}{2m_e}P_e-\frac{\hbar^2k^2}{2m_h}P_h+U(r).$$
2. Each centre is isolated and unscreened, in a medium of constant permittivity $\varepsilon$. An ionised acceptor gives $U=+e^2/(4\pi\varepsilon r)$ and a donor the opposite sign.
3. The states have total angular momentum $3/2$ and even parity. This channel contains the s wave.

The units of the acceptor problem are
$$a_h=\frac{4\pi\varepsilon\hbar^2}{m_he^2},\qquad E_h=\frac{m_he^4}{2(4\pi\varepsilon)^2\hbar^2}=\frac{\hbar^2}{2m_ha_h^2}.$$

### A.2 Radial form

The channel has two angular states, $L=0$ and $L=2$. The operator $Q=(\hat{\mathbf k}\cdot\mathbf J)^2-5/4$ equals $+1$ on valence and $-1$ on conduction states, so $Q^2=1$. Its angular average vanishes because $\mathbf J^2/3=5/4$, hence $Q_{00}=0$. Then $Q^2=1$ forces $|Q_{02}|=1$ and $Q_{22}=0$. With a suitable phase, valence and conduction states are $(|0\rangle\pm|2\rangle)/\sqrt2$ in momentum space.

Let $b(k)$ and $c(k)$ be the valence and conduction amplitudes. Up to a common factor, and with the Fourier sign of $L=2$ absorbed in the basis, the radial functions are
$$R_0=\int_0^\infty k^2(b+c)\,j_0(kr)\,dk,\qquad R_2=\int_0^\infty k^2(b-c)\,j_2(kr)\,dk .$$
Since $dj_0(kr)/dr=-kj_1$ and $(d/dr+3/r)j_2(kr)=kj_1$,
$$\frac{dR_0}{dr}+\frac{dR_2}{dr}+\frac{3R_2}{r}=-2v,\qquad v=\int_0^\infty k^3c\,j_1(kr)\,dk. \tag{1}$$
A pure valence state has $v=0$.

### A.3 The acceptor energy

For $\mu\to0$ the conduction kinetic energy removes the conduction component at finite energy and length $a_h$. What remains is $P_hHP_h$. With $\rho=r/a_h$ and $k$ in units of $1/a_h$, it equals $-E_h\,P_h(k^2-2/\rho)P_h$. This is minus the energy of a hole attracted by the acceptor, so the level is
$$E_A=c_AE_h,\qquad c_A=\max_{P_h\psi=\psi}\left\langle \frac2\rho-k^2\right\rangle ,$$
with $c_A$ a pure number. Without the projection the maximum is the hydrogen value 1, hence $c_A\le1$.

For a lower bound take $R_0=Ne^{-\kappa\rho}$. Equation (1) with $v=0$ gives $d(\rho^3R_2)/d\rho=-\rho^3\,dR_0/d\rho$, or with $x=\kappa\rho$
$$R_2=\frac{N}{x^3}\int_0^xt^3e^{-t}\,dt .$$
The two components have equal norms, since both come from the same $b(k)$. Their kinetic energies are equal too, $\langle k^2\rangle=\kappa^2$. The mean of $1/\rho$ is $\kappa$ in $R_0$ and $q\kappa$ in $R_2$. Integration by parts gives
$$q=4\int_0^\infty x\,\frac{R_2^2}{N^2}\,dx=12\int_0^1\frac{s^3\,ds}{(1+s)^4}=12\ln2-8 .$$
Averaging over the two components, $\langle2/\rho-k^2\rangle=(1+q)\kappa-\kappa^2$. Its maximum lies at $\kappa=\beta$ and equals $\beta^2$, where
$$\beta=\frac{1+q}{2}=6\ln2-\frac72,\qquad \beta^2\le c_A\le1,\qquad \beta^2=0.434.$$
Thus $E_A$ is positive and lies in the conduction continuum.

### A.4 The width

$P_h$ and $P_e$ commute with the kinetic energy, so $U$ alone couples the level to the conduction band. Eliminating the conduction component adds the self-energy
$$\Sigma(E)=\int_0^\infty\frac{|M(k)|^2\,dk}{E-E_k+i0},\qquad \Gamma=-2\,\mathrm{Im}\,\Sigma(E_A)=\frac{2\pi|M(k_A)|^2}{dE_k/dk}.$$
Here $\Gamma$ is the full width, $E_k=E_hk^2/\mu$ and $k_A=\sqrt{c_A\mu}$. At the length $1/k_A$ the potential is of order $\sqrt\mu\,E_h$, so its action on the outgoing electron is a correction of relative order $\sqrt\mu$ and is dropped.

The conduction state normalised to $\delta(k-k')$ has radial components $(k/\sqrt\pi)(j_0,-j_2)$. With $\int\rho^2(R_0^2+R_2^2)\,d\rho=1$,
$$M(k)=\frac{2E_hk}{\sqrt\pi}\int_0^\infty\rho\,[\,j_0(k\rho)R_0-j_2(k\rho)R_2\,]\,d\rho .$$
For $k\to0$ the second term vanishes, even with the tail $R_2\propto\rho^{-3}$, and the integral tends to $I=\int_0^\infty\rho R_0\,d\rho$. Therefore
$$\boxed{\;\frac{\Gamma}{E_A}=C\left(\frac{m_e}{m_h}\right)^{3/2},\qquad C=\frac{4I^2}{\sqrt{c_A}}\;}\tag{2}$$
to leading order in $\mu$.

The number $C$ is not zero. Between valence amplitudes the attraction has a kernel proportional to $\int_{-1}^1(1+3t^2)/(z-t)\,dt$ with $z=(k^2+k'^2)/(2kk')$, which is positive. Replacing $b$ by $|b|$ therefore cannot lower the maximum in A.3, and $b\ge0$ may be chosen. Then $I\propto\int_0^\infty b\,dk>0$.

For the trial state $N^2=2\beta^3$ and $I=N/\beta^2$. Its estimate is $C=8/\beta^2=18.4$.

### A.5 Donors

A sharp donor level would be a normalised state that, with lengths in units of $a_h/\mu$, converges in norm to a normalised state for $\mu\to0$ at fixed $E_e=\mu E_h$, while its energy spread, divided by $E_e$, vanishes. Its limit would be an eigenstate of $H$ without the valence kinetic energy. Let $E<0$, and use the units $E_e$ and $a_h/\mu$. The eigenvalue equation reads
$$W R_0=\frac{dv}{dr}+\frac{2v}{r},\qquad WR_2=\frac{dv}{dr}-\frac vr,\qquad W=\frac2r-|E|, \tag{3}$$
where the right-hand sides are the conduction kinetic energy, from $(d/dr+2/r)j_1(kr)=kj_0$ and $(d/dr-1/r)j_1(kr)=-kj_2$.

$W$ vanishes at $r_t=2/|E|$. By (3), $R_0-R_2=3v/(rW)$, which is square-integrable at $r_t$ only if $v(r_t)=0$. By (1), $R_0+R_2$ is continuous there. Equations (1) and (3) also give
$$\frac{d}{dr}\left[r^2v(R_0+R_2)\right]=r^2W(R_0^2+R_2^2)-2r^2v^2 .$$
Integrate from $r_t$ to infinity. The bracket vanishes at both ends, so
$$2\int_{r_t}^\infty r^2v^2\,dr=\int_{r_t}^\infty r^2W(R_0^2+R_2^2)\,dr\le0 .$$
The state is zero outside $r_t$, and continuity gives $R_0+R_2=0$ at $r_t$. Inside, one independent solution has $v(r_t)\ne0$, and the other has $v(r_t)=0$ with $R_0+R_2\ne0$. Both are excluded, and the state vanishes everywhere. Donors thus form no sharp level below the touching point in this channel. They are counted below as ionised, with density $N_D$.

### A.6 Position of the Fermi level

Let $\Gamma\ll k_BT\ll E_A$, and let each acceptor be either ionised (one state) or neutral with one hole (four states). Neutrality then reads
$$n(E_F,T)+\frac{N_A}{1+4e^{(E_A-E_F)/k_BT}}=N_D+p(E_F,T). \tag{4}$$
With $f$ the ionised fraction,
$$E_F=E_A+k_BT\ln\frac{4f}{1-f}. \tag{5}$$
In the sharp-level limit, $\Gamma\to0$ before $T\to0$, $p$ vanishes for $E_F>0$. At $E_F=E_A$ the electron density is
$$n(E_A)=\frac{(2m_eE_A)^{3/2}}{3\pi^2\hbar^3},\qquad f=\frac{N_D-n(E_A)}{N_A}.$$
The condition $0<f<1$ gives
$$\boxed{\;N_A>N_D-n(E_A)>0\ \Longrightarrow\ E_F\to E_A\;}$$
If $0<N_D<n(E_A)$, the acceptors are neutral, $n=N_D$ and $E_F<E_A$. If $N_D>N_A+n(E_A)$, they are ionised, $n=N_D-N_A$ and $E_F>E_A$.

### A.7 Illustration: grey tin doped with indium

Indium is taken as the acceptor. The model assumes $m_e=0.01\,m_0$ and $m_h=0.4\,m_0$, with $m_0$ the free-electron mass, and a relative permittivity of 24. The given conditions are $N_A=5 \times 10^{16}$ cm⁻³, $N_D=2 \times 10^{16}$ cm⁻³ and $T=10$ K. The trial values $c_A=\beta^2$ and $C=8/\beta^2$ are used.

| Quantity | Value |
|---|---|
| $a_h$ | 3.18 nm |
| $E_h$ | 9.45 meV |
| $E_A=\beta^2E_h$ | 4.10 meV |
| $\Gamma$, leading term (2) | 0.299 meV |
| $k_BT$ | 0.862 meV |
| $n(E_A)$ | 1.19 × 10¹⁵ cm⁻³ |

The difference $N_D-n(E_A)=1.88 \times 10^{16}$ cm⁻³ is positive and smaller than $N_A$, so the condition for a held Fermi level is met. Solving (4) with Fermi integrals for both bands gives $E_F=4.84$ meV, an electron density of 1.59 × 10¹⁵ cm⁻³ and an ionised fraction $f=0.371$. The Fermi level lies within $k_BT$ of $E_A$.

The width here is the leading term, with $\sqrt\mu=0.158$ as the order of the relative corrections, whose coefficients are not determined here. These numbers belong to the assumed model.